# The one-step X2C Hamiltonian for one electron: construction, cost and errors, part 1

(Sections cited here and not found follow in the second part.)

## One basis function

Consider one electron in the field of a point nucleus of charge $Z$, and describe it with a single Gaussian. Hartree atomic units are used throughout, so that $c = 137.035999$ and $2c^2 = 37557.7301\ E_h$. Energies are measured from the rest energy $+c^2$. With $\mathbf p = -i\nabla$ and the Pauli matrices $\boldsymbol\sigma$, the Dirac equation for the large and small two-component spinors is

$$\hat V\psi_L + c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_S = E\psi_L,\qquad c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_L + (\hat V - 2c^2)\psi_S = E\psi_S .$$

When $|E-\hat V|\ll 2c^2$ the second equation gives $\psi_S\approx\boldsymbol\sigma\cdot\mathbf p\,\psi_L/2c$. This fixes the choice of basis called restricted kinetic balance: for a large-component function $\chi$, the small-component function is $\boldsymbol\sigma\cdot\mathbf p\,\chi/2c$. Put $\psi_L = C_L\chi$ and $\psi_S = C_S\,\boldsymbol\sigma\cdot\mathbf p\,\chi/2c$. The product rule $\sigma_j\sigma_k=\delta_{jk}+i\epsilon_{jkl}\sigma_l$ and the commutation of the $p_j$ give $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$. Define $S=\langle\chi|\chi\rangle$, $T=\langle\chi|p^2/2|\chi\rangle$, $V=\langle\chi|\hat V|\chi\rangle$ and $W=\langle\boldsymbol\sigma\cdot\mathbf p\chi|\hat V|\boldsymbol\sigma\cdot\mathbf p\chi\rangle$. Projecting the first equation on $\chi$, the coupling is $c\cdot\langle p^2\rangle/2c=T$. Projecting the second on $\boldsymbol\sigma\cdot\mathbf p\chi/2c$, which is allowed to act to the left because $\boldsymbol\sigma\cdot\mathbf p$ is Hermitian, the coupling is again $T$, the overlap is $\langle p^2\rangle/4c^2=T/2c^2$, and the diagonal term is $W/4c^2-2c^2\cdot T/2c^2=W/4c^2-T$. Hence

$$\begin{pmatrix}V&T\\T&\dfrac{W}{4c^2}-T\end{pmatrix}\begin{pmatrix}C_L\\C_S\end{pmatrix}=\begin{pmatrix}S&0\\0&\dfrac{T}{2c^2}\end{pmatrix}\begin{pmatrix}C_L\\C_S\end{pmatrix}E .\tag{1}$$

For $\chi=(2a/\pi)^{3/4}e^{-ar^2}$ times a spin function, $S=1$ and $|\nabla\chi|^2=4a^2r^2\chi^2$. The radial integrals $\int_0^\infty r e^{-2ar^2}dr=1/4a$, $\int_0^\infty r^3e^{-2ar^2}dr=1/8a^2$ and $\int_0^\infty r^4e^{-2ar^2}dr=\tfrac38\sqrt\pi\,(2a)^{-5/2}$ give

$$T=\tfrac12\,4a^2\,4\pi\left(\tfrac{2a}{\pi}\right)^{3/2}\tfrac38\sqrt\pi\,(2a)^{-5/2}=\tfrac32a,\qquad V=-Z\,4\pi\left(\tfrac{2a}{\pi}\right)^{3/2}\tfrac1{4a}=-2Z\sqrt{\tfrac{2a}{\pi}},$$

$$W=-Z\,4a^2\,4\pi\left(\tfrac{2a}{\pi}\right)^{3/2}\tfrac{1}{8a^2}=-4aZ\sqrt{\tfrac{2a}{\pi}}=2aV .$$

The spin-dependent part of $W$ contains $\nabla\chi\times\nabla\chi=0$ and vanishes here. Choose $Z=58$, a bare cerium nucleus, and $a=1000\ \text{bohr}^{-2}$. Then $T=1500$, $V=-2926.8337$, $W/4c^2-T=-1577.9289\ E_h$ and $T/2c^2=0.039939$. The two roots of (1) are $-40989.0705$ and $-1446.7159\ E_h$. The first lies below $-2c^2$ and belongs to the negative-energy branch. The second is the electronic level, and its eigenvector, normalized so that $C_L^2+C_S^2\,T/2c^2=1$, is $C_L=0.981106$, $C_S=0.968102$.

The aim is a $1\times1$ Hamiltonian $h$, with the ordinary overlap $S$, that has the electronic root alone. The ratio $X=C_S/C_L=0.986745$ ties the small coefficient to the large one. The second row of (1) confirms it: $X=T/(T+ET/2c^2-W/4c^2)=1500/(1500-57.780+77.929)=0.986745$. The vector $(1,X)$ has the energy expectation and the norm

$$L=V+2TX+X^2\left(\tfrac{W}{4c^2}-T\right)=-2926.834+2960.235-1536.375=-1502.974\ E_h,$$

$$\tilde S=1+X^2\,\tfrac{T}{2c^2}=1+0.973666\times0.039939=1.038887 .$$

$L$ is not the energy, because $(1,X)$ is not normalized: part of the electron's probability sits in the small component. The factor $R=\tilde S^{-1/2}=0.981106$ repairs this, and $h=RLR=-1502.974/1.038887=-1446.716\ E_h$. The non-relativistic value is $T+V=-1426.8337\ E_h$, so the relativistic shift is $-19.88\ E_h$, while omitting $R$ causes an error of $-56.26\ E_h$, nearly three times the effect sought. The exact two-component (X2C) method is this calculation with matrices in place of numbers. It is called one-step because $X$ comes from a single diagonalization, with no expansion in $1/c$ or in $\hat V$, no iteration on $X$, and no preliminary free-particle transformation.

## The matrix problem and its two branches

With $N$ functions $\chi_\mu$ the same projection gives (1) with $N\times N$ Hermitian blocks, written $DC=MCE$ with $D$ and $M$ of size $2N$. The abbreviation $B=W/4c^2-T$ is used below. The product rule for Pauli matrices splits $W$:

$$W_{\mu\nu}=\langle\mathbf p\chi_\mu|\hat V|\cdot\mathbf p\chi_\nu\rangle+i\boldsymbol\sigma\cdot\langle\mathbf p\chi_\mu|\hat V|\times\mathbf p\chi_\nu\rangle .$$

The spin-free scheme drops the second term; all matrices are then real and $N=n$, the number of spatial functions. The two-component scheme keeps it; the matrices are complex and $N=2n$. The nuclei are fixed point charges, so $\hat V<0$. The basis is linearly independent, so $S$ and $T$ are positive definite, and so is $M$. The $2N$ eigenvalues $\lambda_1\le\dots\le\lambda_{2N}$ are then real and the eigenvectors can be chosen with $C^\dagger MC=1$.

At least $N$ eigenvalues lie below $-2c^2$. For a vector $(0,b)$ with no large part the Rayleigh quotient is

$$\frac{b^\dagger Bb}{b^\dagger Tb/2c^2}=-2c^2+\frac{b^\dagger Wb}{2\,b^\dagger Tb}<-2c^2 ,\tag{2}$$

because $b^\dagger Wb$ is the integral of $\hat V$ against a non-negative density ($|\boldsymbol\sigma\cdot\mathbf p\,\phi|^2$, or $|\nabla\phi|^2$ in the spin-free case, with $\phi=\sum b_\mu\chi_\mu$). These vectors form a space of dimension $N$. The eigenvectors $N,\dots,2N$ span a space of dimension $N+1$. In $2N$ dimensions the two spaces share a nonzero vector, whose quotient is a weighted mean of $\lambda_N,\dots,\lambda_{2N}$ and so at least $\lambda_N$. With (2), $\lambda_N<-2c^2$.

That $\lambda_{N+1}>-2c^2$ is an assumption, to be checked on the computed spectrum. It would fail if a level of the matrix problem were pulled below $-2c^2$. For a point nucleus with $Z<c$ the exact 1s level $c^2(\sqrt{1-Z^2/c^2}-1)$ stays above $-c^2$, but no lower bound for the finite-basis levels is proved here, so the check is needed. Under the assumption, the upper $N$ eigenvectors are the electronic ones. From here on $C_L$ and $C_S$ denote their $N\times N$ upper and lower blocks and $E$ the diagonal matrix of their eigenvalues.

$C_L$ is invertible. If $C_Lu=0$ for some $u\neq0$, the vector $(0,C_Su)$ is a nonzero combination of electronic eigenvectors, so its quotient is at least $\lambda_{N+1}>-2c^2$, which contradicts (2).

## The matrices $X$, $L$ and $\tilde S$

Define $X=C_SC_L^{-1}$. Any recombination $C\to CG$ of the electronic vectors among themselves leaves $X$ unchanged, since $C_SG(C_LG)^{-1}=X$. Thus $X$ describes the electronic subspace and not the individual states, and degeneracies or arbitrary phases from the eigensolver do not affect it. With $C_S=XC_L$ the two block rows read

$$(V+TX)\,C_L=S\,C_LE,\qquad (T+BX)\,C_L=\frac{T}{2c^2}X\,C_LE .\tag{3}$$

The first gives $C_LEC_L^{-1}=S^{-1}(V+TX)$. Multiplying the second by $C_L^{-1}$ from the right and inserting this gives a quadratic (Riccati) equation,

$$T+BX=\frac{T}{2c^2}\,X\,S^{-1}(V+TX).\tag{4}$$

Any $N$ eigenvectors with an invertible upper block produce a solution of (4), so an iteration on it can reach the wrong root. The diagonalization selects the right one by sorting eigenvalues, and (4) serves as a check.

The matrix $V+TX$ has the right eigenvalues but is not Hermitian. Adding $X^\dagger$ times the second row of (3) to the first yields a Hermitian pair:

$$L\,C_L=\tilde S\,C_LE,\qquad L=V+TX+X^\dagger T+X^\dagger BX,\qquad \tilde S=S+\frac{X^\dagger TX}{2c^2}.\tag{5}$$

This is the equation of the normalized elimination of the small component (NESC). With the $2N\times N$ matrix $\Omega=\binom{1}{X}$ one has $L=\Omega^\dagger D\Omega$ and $\tilde S=\Omega^\dagger M\Omega$, so (5) is the projection of the Dirac problem on the electronic subspace. Since the electronic vectors are $\Omega C_L$, their normalization reads $C_L^\dagger\tilde SC_L=1$. It is $L$, not $V+TX$, that is placed between $R^\dagger$ and $R$ below. The two matrices differ: from (5) and (3), $L=\tilde SC_LEC_L^{-1}=\tilde SS^{-1}(V+TX)$.

## The renormalization $R$

A two-component wave function expanded in the $\chi_\mu$ has norm $c^\dagger Sc$, so the metric $\tilde S$ must be turned into $S$. Let $R$ be any matrix with $R^\dagger\tilde SR=S$. Multiply (5) by $R^\dagger$ from the left and insert $RR^{-1}$ before $C_L$:

$$h\,c=S\,c\,E,\qquad h=R^\dagger LR,\qquad c=R^{-1}C_L,\qquad c^\dagger Sc=1 .\tag{6}$$

The $N$ eigenvalues of $(h,S)$ are those of the electronic branch of the matrix Dirac problem. "Exact" in X2C means this: exact within the basis, for one electron.

The condition does not fix $R$, because $RQ$ with $Q^\dagger SQ=S$ satisfies it too. The spectrum is blind to $Q$, but $h$ is later added to electron-repulsion matrices that are built in the plain basis $\chi$, and then $h$ itself matters. It must represent an operator, which means that under $\chi\to\chi A$ with invertible $A$ it must become $A^\dagger hA$, as $S,T,V,W$ do. The choice

$$R=S^{-1/2}\,Y^{-1/2}\,S^{1/2},\qquad Y=S^{-1/2}\tilde SS^{-1/2}\tag{7}$$

has this property. First, it satisfies the condition: $R^\dagger\tilde SR=S^{1/2}Y^{-1/2}\,(S^{-1/2}\tilde SS^{-1/2})\,Y^{-1/2}S^{1/2}=S^{1/2}S^{1/2}=S$. Next, $Y=1+S^{-1/2}X^\dagger TXS^{-1/2}/2c^2$ is Hermitian with eigenvalues $y_k\ge1$. Let $q$ be a polynomial with $q(y_k)=y_k^{-1/2}$, so that $q(Y)=Y^{-1/2}$. Because $S^{-1}\tilde S=S^{-1/2}YS^{1/2}$ and powers commute with a similarity transformation, $R=q(S^{-1}\tilde S)$, which is what is meant by $R=(S^{-1}\tilde S)^{-1/2}$. In the new basis $D$ and $M$ are transformed by $\mathrm{diag}(A,A)$, the coefficients become $A^{-1}C_L$ and $A^{-1}C_S$, and $X'=A^{-1}XA$. Substitution in (5) gives $L'=A^\dagger LA$ and $\tilde S'=A^\dagger\tilde SA$. Then $S'^{-1}\tilde S'=A^{-1}(S^{-1}\tilde S)A$ has the same eigenvalues, the same $q$ applies, $R'=A^{-1}RA$, and

$$h'=A^\dagger R^\dagger A^{-\dagger}\,A^\dagger LA\,A^{-1}RA=A^\dagger hA .$$

The shorter form $\tilde S^{-1/2}S^{1/2}$ also satisfies $R^\dagger\tilde SR=S$, as direct multiplication shows, but it is not a function of $S^{-1}\tilde S$ unless $S$ and $\tilde S$ commute, and its $h$ in general fails to transform as $A^\dagger hA$ when the basis functions are rescaled or mixed by a non-unitary $A$. Note that $R$ of (7) is not Hermitian; $SR=S^{1/2}Y^{-1/2}S^{1/2}$ is.

## Two functions by hand

Take two s Gaussians with exponents $500$ and $5000\ \text{bohr}^{-2}$ on the same nucleus. The integrals are $S_{12}=0.435969$ with unit diagonal, and, in $E_h$,

$$T=\begin{pmatrix}750&594.504\\594.504&7500\end{pmatrix},\quad V=\begin{pmatrix}-2069.584&-2116.023\\-2116.023&-6544.599\end{pmatrix},\quad \frac{W}{4c^2}=\begin{pmatrix}-27.552&-51.219\\-51.219&-871.272\end{pmatrix}.$$

Numerical diagonalization of the $4\times4$ problem gives the electronic eigenvalues $-1642.542018$ and $1680.616002\ E_h$, and

$$X=\begin{pmatrix}0.992241&0.069497\\0.017766&0.875856\end{pmatrix},\quad\tilde S=\begin{pmatrix}1.020282&0.454230\\0.454230&1.155212\end{pmatrix},\quad R=\begin{pmatrix}0.992254&0.026577\\-0.005066&0.919672\end{pmatrix},$$

$$L=\begin{pmatrix}-1351.040&-1565.912\\-1565.912&171.707\end{pmatrix},\qquad h=\begin{pmatrix}-1314.443&-1465.189\\-1465.189&67.725\end{pmatrix}.$$

The $(1,1)$ elements can be followed. The first column of $TX$ is $750(0.992241)+594.504(0.017766)=754.743$ and $594.504(0.992241)+7500(0.017766)=723.136$. Then $(X^TTX)_{11}=0.992241(754.743)+0.017766(723.136)=761.734$, and $\tilde S_{11}=1+761.734/37557.73=1.020282$. In the same way $(X^TWX)_{11}/4c^2=-29.207$, so $L_{11}=-2069.584+2(754.743)-761.734-29.207=-1351.04$. With the first column of $R$, $h_{11}=-1351.040(0.992254)^2+2(-1565.912)(0.992254)(-0.005066)+171.707(0.005066)^2=-1330.190+15.743+0.004=-1314.443$. The symmetry of $SR$ shows in $(SR)_{12}=0.026577+0.435969(0.919672)=0.42753$ and $(SR)_{21}=0.435969(0.992254)-0.005066=0.42753$. The eigenvalues of $(h,S)$ agree with the Dirac values in all ten digits quoted. Repeating the construction after the basis change $A=\begin{pmatrix}1&0.3\\-0.5&2\end{pmatrix}$ gives $\max|h'-A^ThA|=9.1\times10^{-13}\ E_h$ with (7) and $71.7554\ E_h$ with $\tilde S^{-1/2}S^{1/2}$, although both choices have the same spectrum.

## The orthonormal momentum basis

The literal evaluation of (1), (5), (7) and (6) in the atomic basis is route A. Covariance permits any other basis, and one of them removes both metrics. Diagonalize $S=U_S\,s\,U_S^\dagger$, set $Q=U_Ss^{-1/2}$ so that $Q^\dagger SQ=1$, diagonalize $Q^\dagger TQ=U_T\,t\,U_T^\dagger$, and set $K=QU_T$. Then $K^\dagger SK=1$ and $K^\dagger TK=t=p^2/2$, with $p$ diagonal and positive. Transform the large block by $K$ and the small block by $K\,2c\,p^{-1}$. The small metric becomes $(2c/p)^2\,(p^2/2)/2c^2=1$, the coupling $(p^2/2)(2c/p)=cp$, and the small diagonal block $p^{-1}W'p^{-1}-2c^2$, with $V'=K^\dagger VK$ and $W'=K^\dagger WK$:

$$D'=\begin{pmatrix}V'&cp\\cp&B'\end{pmatrix},\qquad B'=p^{-1}W'p^{-1}-2c^2,\qquad M'=1 .\tag{8}$$

The coefficients are related by $C_L=KC_L'$ and $C_S=K\,2cp^{-1}C_S'$, so $XK=K\,2cp^{-1}X'$. The transformation therefore maps $\Omega'=\binom1{X'}$ to $\binom{K}{XK}=\Omega K$, whence $L'=K^\dagger LK$ and $\tilde S'=K^\dagger\tilde SK$: the extra scaling changes $X$ only. Explicitly $\tilde S'=1+X'^\dagger X'$, $R'=\tilde S'^{-1/2}$, $L'=V'+cpX'+X'^\dagger cp+X'^\dagger B'X'$ and $h'=R'L'R'$. The return is $h=K^{-\dagger}h'K^{-1}$, with $K^{-1}=K^\dagger S$ read off from $K^\dagger SK=1$. This is route B.

In this basis $R$ has a geometric meaning. The normalization $C_L'^\dagger\tilde S'C_L'=1$ gives $\tilde S'=(C_L'C_L'^\dagger)^{-1}$. With the singular value decomposition $C_L'=U_1\Sigma U_2^\dagger$ this yields $R'=U_1\Sigma U_1^\dagger$, and from (6)

$$c'=R'^{-1}C_L'=U_1U_2^\dagger\equiv U,\qquad h'=UEU^\dagger .\tag{9}$$

$U$ is the unitary matrix closest to $C_L'$. For unitary $O$, the squared Frobenius distance is $\|C_L'\|_F^2+N-2\,\mathrm{Re\,tr}(U_2^\dagger O^\dagger U_1\Sigma)$; the diagonal elements of the unitary matrix $U_2^\dagger O^\dagger U_1$ have modulus at most one, so the trace is largest when that matrix is the identity, at $O=U$. The X2C eigenfunctions are the orthonormal set nearest to the large components. Equation (9) builds $h$ without $X$ and gives an independent check. The same vectors transform property operators: since $C_L'^{-1}R'=U^\dagger$, one has $\Omega'R'=\binom{C_L'}{C_S'}U^\dagger$, and a four-component operator matrix $P'$ in this basis becomes $(\Omega'R')^\dagger P'\,\Omega'R'$.

## Two limits

For $\hat V=0$ the matrix (8) separates into $2\times2$ blocks with determinant condition $E(E+2c^2)=c^2p^2$, so $h'=c^2(\sqrt{1+p^2/c^2}-1)$, the relativistic kinetic energy. The second row gives $X'=cp/(E+2c^2)$, so $X'^2=E/(E+2c^2)<1$, and the singular values $(1+X'^2)^{-1/2}$ exceed $1/\sqrt2\approx0.707$.

For large $c$, (4) at order $c^0$ reads $T-TX=0$, so $X=1+O(c^{-2})$. Expanding $(X-1)^\dagger T(X-1)$ shows that $TX+X^\dagger T-X^\dagger TX=T-(X-1)^\dagger T(X-1)$, so $L=T+V+W/4c^2+O(c^{-4})$. Also $S^{-1}\tilde S=1+S^{-1}T/2c^2+O(c^{-4})$, so $R=1-S^{-1}T/4c^2+O(c^{-4})$ and

$$h=T+V+\frac{1}{4c^2}\left[W-TS^{-1}(T+V)-(T+V)S^{-1}T\right]+O(c^{-4}).\tag{10}$$

In the limit of a complete basis, where $S^{-1}$ between two matrices stands for the identity operator, the $TT$ terms give $-2(p^2/2)^2/4c^2=-p^4/8c^2$. The spin-free remainder is $\mathbf p\hat V\cdot\mathbf p-\tfrac12(p^2\hat V+\hat Vp^2)=-\tfrac12\sum_k[p_k,[p_k,\hat V]]=\tfrac12\nabla^2\hat V$, which gives the Darwin term $\nabla^2\hat V/8c^2$. A finite basis reproduces these operator terms only approximately, and a single function does so poorly, but the matrix formula (10) still applies. For the single Gaussian, it predicts $-77.929-0.039939(-1426.834)=-20.94\ E_h$ against the exact $-19.88\ E_h$. For the two-function basis $\max|h-T-V|$ was computed as $0.49292\ E_h$ at $50c$ and $0.12325\ E_h$ at $100c$; the ratio $3.9995$ shows the $c^{-2}$ law.

The one-step X2C Hamiltonian $h$ has been constructed so that it reproduces the electronic branch of the matrix Dirac problem and transforms correctly under a change of basis, with two ways to evaluate it, routes A and B. What remains is to count the operations each route needs and to analyse the errors.
